# Median distance from solid to pore surface for overlapping spherical pores: a numerical check

```python
"""
Result under test: for freely overlapping spherical pores of equal radius R
with Poisson-distributed centres and porosity phi, the median distance from
a point of the solid to the nearest pore surface is
    d_half = R * ((1 + ln(2)/eta)**(1/3) - 1),   eta = -ln(1 - phi).
R: pore radius (nm); phi: pore volume fraction; rho: centres per nm^3;
eta: rho times the volume of one pore; d: distance into the solid (nm).
Simulations place pores at random and measure distances directly.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)
R = 1.0
phi = 0.30
film_thickness = 100.0   # nm, rough typical value
bond_length = 0.16       # nm, rough Si-O bond length
spread = 0.30            # relative standard deviation of pore radius
pore_volume = 4.0 * np.pi * R**3 / 3.0


def median_distance(porosity):
    eta_value = -np.log(1.0 - porosity)
    return R * ((1.0 + np.log(2.0) / eta_value) ** (1.0 / 3.0) - 1.0)


def survival(d):
    """Probability that a solid point is farther than d from any pore."""
    return np.exp(-eta * ((1.0 + d / R) ** 3 - 1.0))


def conditional_fraction(samples, d):
    """Pooled fraction of solid points beyond d, with its standard error
    from the scatter between independent boxes."""
    solid = np.array([np.mean(s > 0.0) for s in samples])
    beyond = np.array([np.mean(s > d) for s in samples])
    fraction = beyond.sum() / solid.sum()
    scatter = np.std(beyond - fraction * solid, ddof=1)
    return fraction, scatter / (np.sqrt(len(samples)) * solid.mean())


def pooled_median(samples):
    together = np.concatenate(samples)
    return np.median(together[together > 0.0])


def signed_distances(points, centres, radii, box):
    """Distance to nearest sphere surface in a periodic box; negative in pores."""
    delta = points[:, None, :] - centres[None, :, :]
    delta -= box * np.round(delta / box)
    lengths = np.sqrt(np.einsum("ijk,ijk->ij", delta, delta))
    return np.min(lengths - radii[None, :], axis=1)


eta = -np.log(1.0 - phi)
rho = eta / pore_volume
d_half = median_distance(phi)
assert round(d_half, 3) == 0.433

# Equal overlapping pores, generated from the definition.
box = 40.0
equal_samples = []
for _ in range(16):
    centres = rng.random((rng.poisson(rho * box**3), 3)) * box
    points = rng.random((40000, 3)) * box
    nearest, _index = cKDTree(centres, boxsize=box).query(points)
    equal_samples.append(nearest - R)
solid_each = np.array([np.mean(s > 0.0) for s in equal_samples])
solid_sim = solid_each.mean()
solid_err = solid_each.std(ddof=1) / np.sqrt(len(solid_each))
assert solid_err < 0.004
assert abs(solid_sim - (1.0 - phi)) < 4.0 * solid_err
curve = []
for d in (0.2, d_half, 0.8):
    fraction, error = conditional_fraction(equal_samples, d)
    assert error < 0.006
    assert abs(fraction - survival(d)) < 4.0 * error
    curve.append((d, survival(d), fraction, error))
median_sim = pooled_median(equal_samples)
assert abs(median_sim - d_half) < 0.01  # sampling noise of a few 0.001 nm

# Median over all points, pore points having distance zero.
all_points_median = R * ((np.log(2.0) / eta) ** (1.0 / 3.0) - 1.0)
all_points_sim = np.median(np.maximum(np.concatenate(equal_samples), 0.0))
assert abs(all_points_sim - all_points_median) < 0.015

# Distance to the exposed surface itself, with buried surface removed.
small_box = 11.0
centres = rng.random((int(round(rho * small_box**3)), 3)) * small_box
n_surface = 4000
k = np.arange(n_surface) + 0.5
height = 1.0 - 2.0 * k / n_surface
angle = np.pi * (1.0 + np.sqrt(5.0)) * k
ring = np.sqrt(1.0 - height**2)
directions = np.column_stack((ring * np.cos(angle), ring * np.sin(angle), height))
surface = (centres[:, None, :] + R * directions[None, :, :]).reshape(-1, 3)
centre_tree = cKDTree(centres)
exposed = surface[centre_tree.query(surface)[0] > R - 1e-9]
points = 1.5 + rng.random((5000, 3)) * (small_box - 3.0)
from_centres = centre_tree.query(points)[0] - R
is_solid = from_centres > 0.0
to_exposed = cKDTree(exposed).query(points[is_solid])[0]
excess = to_exposed - from_centres[is_solid]
# The surface points are about 0.06 nm apart, which sets the tolerances.
assert excess.mean() < 0.02
assert np.percentile(excess, 99) < 0.08
exposed_share = len(exposed) / len(surface)

# Lognormal radii with the same mean radius and the same porosity.
m2 = R**2 * (1.0 + spread**2)
m3 = R**3 * (1.0 + spread**2) ** 3
d_spread = brentq(
    lambda d: 3.0 * m2 * d + 3.0 * R * d**2 + d**3 - m3 * np.log(2.0) / eta,
    0.0, 5.0 * R)
rho_spread = eta / (4.0 * np.pi * m3 / 3.0)
log_sigma = np.sqrt(np.log(1.0 + spread**2))
box = 20.0
spread_samples = []
for _ in range(40):
    count = rng.poisson(rho_spread * box**3)
    centres = rng.random((count, 3)) * box
    radii = rng.lognormal(np.log(R) - 0.5 * log_sigma**2, log_sigma, count)
    points = rng.random((3000, 3)) * box
    spread_samples.append(signed_distances(points, centres, radii, box))
spread_fraction, spread_error = conditional_fraction(spread_samples, d_spread)
assert spread_error < 0.015
assert abs(spread_fraction - 0.5) < 4.0 * spread_error

# Non-overlapping pores placed by random sequential addition.
box = 16.0
n_hard = int(round(phi * box**3 / pore_volume))
hard_samples = []
for _ in range(6):
    centres = np.empty((n_hard, 3))
    placed = 0
    while placed < n_hard:
        trial = rng.random(3) * box
        delta = np.abs(centres[:placed] - trial)
        delta = np.minimum(delta, box - delta)
        if placed == 0 or np.min((delta * delta).sum(axis=1)) >= 4.0 * R**2:
            centres[placed] = trial
            placed += 1
    points = rng.random((5000, 3)) * box
    hard_samples.append(signed_distances(points, centres, np.full(n_hard, R), box))
hard_median = pooled_median(hard_samples)
hard_fraction, hard_error = conditional_fraction(hard_samples, d_half)
assert hard_fraction < 0.5 - 4.0 * hard_error

face_share = 2.0 * (R + d_half) / film_thickness

print(f"pore radius R = {R:.1f} nm")
print(f"porosity phi = {phi:.2f}")
print(f"eta = -ln(1-phi) = {eta:.6f}")
print(f"volume of one pore = {pore_volume:.4f} nm^3")
print(f"density of pore centres rho = {rho:.5f} nm^-3")
print(f"ln 2 = {np.log(2.0):.6f}")
print(f"ln 2 / eta = {np.log(2.0) / eta:.5f}")
print(f"(1 + d_half/R)^3 = {1.0 + np.log(2.0) / eta:.5f}")
print(f"1 + d_half/R = {1.0 + d_half / R:.5f}")
print(f"median distance d_half = {d_half:.4f} nm")
print(f"simulated median = {median_sim:.4f} nm")
print(f"simulated solid fraction = {solid_sim:.4f} +/- {solid_err:.4f}")
for d, formula, fraction, error in curve:
    print(f"beyond {d:.3f} nm: formula {formula:.4f}, "
          f"simulated {fraction:.4f} +/- {error:.4f}")
print(f"median over all points, formula = {all_points_median:.4f} nm")
print(f"median over all points, simulated = {all_points_sim:.4f} nm")
print(f"exposed share of sphere surface, one box = {exposed_share:.3f}")
print(f"mean excess of sampled-surface distance = {excess.mean():.4f} nm")
print(f"median at porosity 0.25 = {median_distance(0.25):.3f} nm")
print(f"median at porosity 0.35 = {median_distance(0.35):.3f} nm")
print(f"relative spread of radii (lognormal) = {spread:.2f}")
print(f"mean square radius = {m2:.4f} nm^2")
print(f"mean cube radius = {m3:.4f} nm^3")
print(f"median with spread of radii = {d_spread:.3f} nm")
print(f"change due to spread = {100.0 * (d_spread / d_half - 1.0):.1f} percent")
print(f"simulated fraction beyond that median = "
      f"{spread_fraction:.3f} +/- {spread_error:.3f}")
print(f"non-overlapping pores: porosity = {n_hard * pore_volume / box**3:.4f}")
print(f"non-overlapping pores: simulated median = {hard_median:.3f} nm")
print(f"change without overlap = {100.0 * (hard_median / d_half - 1.0):.0f} percent")
print(f"non-overlapping pores: fraction beyond d_half = "
      f"{hard_fraction:.3f} +/- {hard_error:.3f}")
print(f"film thickness = {film_thickness:.0f} nm")
print(f"share of thickness within R + d_half of a face = "
      f"{100.0 * face_share:.1f} percent")
print(f"rough Si-O bond length = {bond_length:.2f} nm")
print(f"d_half / bond length = {d_half / bond_length:.1f}")
print("all assertions hold")
```

Output:

```
pore radius R = 1.0 nm
porosity phi = 0.30
eta = -ln(1-phi) = 0.356675
volume of one pore = 4.1888 nm^3
density of pore centres rho = 0.08515 nm^-3
ln 2 = 0.693147
ln 2 / eta = 1.94336
(1 + d_half/R)^3 = 2.94336
1 + d_half/R = 1.43311
median distance d_half = 0.4331 nm
simulated median = 0.4303 nm
simulated solid fraction = 0.6985 +/- 0.0012
beyond 0.200 nm: formula 0.7713, simulated 0.7694 +/- 0.0012
beyond 0.433 nm: formula 0.5000, simulated 0.4969 +/- 0.0017
beyond 0.800 nm: formula 0.1784, simulated 0.1757 +/- 0.0011
median over all points, formula = 0.2479 nm
median over all points, simulated = 0.2448 nm
exposed share of sphere surface, one box = 0.716
mean excess of sampled-surface distance = 0.0015 nm
median at porosity 0.25 = 0.505 nm
median at porosity 0.35 = 0.377 nm
relative spread of radii (lognormal) = 0.30
mean square radius = 1.0900 nm^2
mean cube radius = 1.2950 nm^3
median with spread of radii = 0.501 nm
change due to spread = 15.7 percent
simulated fraction beyond that median = 0.498 +/- 0.003
non-overlapping pores: porosity = 0.2996
non-overlapping pores: simulated median = 0.330 nm
change without overlap = -24 percent
non-overlapping pores: fraction beyond d_half = 0.347 +/- 0.003
film thickness = 100 nm
share of thickness within R + d_half of a face = 2.9 percent
rough Si-O bond length = 0.16 nm
d_half / bond length = 2.7
all assertions hold
```
